# Singlet–Triplet Splitting of the Half-Filled Hubbard Dimer: verification in Python

```python
"""Singlet-triplet splitting of the unbiased half-filled Hubbard dimer.

Result under test: J = E_triplet - E_singlet = [sqrt(U^2 + 16 t^2) - U]/2,
with J -> 4 t^2/U for U >> t.
t: hopping amplitude; U: on-site repulsion; V: intersite repulsion;
K: direct exchange; bias: energy difference between the two sites.
All energies are in eV unless a label says otherwise.
"""
from functools import reduce
from itertools import combinations
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import eigsh

# Fermion operators; mode order: site 1 up, 1 down, 2 up, 2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
one = np.eye(2)
c = [reduce(np.kron, [parity] * k + [lower] + [one] * (3 - k))
     for k in range(4)]
cd = [x.T for x in c]
n = [cd[k] @ c[k] for k in range(4)]
for i in range(4):
    for j in range(4):
        assert np.allclose(c[i] @ cd[j] + cd[j] @ c[i],
                           np.eye(16) * (i == j))
        assert np.allclose(c[i] @ c[j] + c[j] @ c[i], 0)

hop = cd[0] @ c[2] + cd[1] @ c[3]
hop = hop + hop.T
double = n[0] @ n[1] + n[2] @ n[3]
n1, n2 = n[0] + n[1], n[2] + n[3]
exchange = sum(cd[s] @ cd[2 + r] @ c[r] @ c[2 + s]
               for s in range(2) for r in range(2))
pair = cd[0] @ cd[1] @ c[3] @ c[2]
exchange = exchange + pair + pair.T

sp1, sp2 = cd[0] @ c[1], cd[2] @ c[3]
sz1, sz2 = (n[0] - n[1]) / 2, (n[2] - n[3]) / 2
splus, sz = sp1 + sp2, sz1 + sz2
spin_squared = splus.T @ splus + sz @ sz + sz
spin_dot = sz1 @ sz2 + (sp1 @ sp2.T + sp1.T @ sp2) / 2

two = np.where(np.isclose(np.diag(n1 + n2), 2))[0]


def restrict(matrix, states):
    return matrix[np.ix_(states, states)]


s2_values, s2_vectors = np.linalg.eigh(restrict(spin_squared, two))
singlet_basis = s2_vectors[:, np.isclose(s2_values, 0)]
triplet_basis = s2_vectors[:, np.isclose(s2_values, 2)]
assert singlet_basis.shape[1] == 3 and triplet_basis.shape[1] == 3


def hamiltonian(t, U, V=0.0, K=0.0, bias=0.0):
    return (-t * hop + U * double + V * n1 @ n2 + K * exchange
            + bias * (n1 - n2) / 2)


def levels(*args, **kwargs):
    h = restrict(hamiltonian(*args, **kwargs), two)
    return (np.linalg.eigvalsh(singlet_basis.T @ h @ singlet_basis),
            np.linalg.eigvalsh(triplet_basis.T @ h @ triplet_basis))


def gap_diag(*args, **kwargs):
    singlets, triplets = levels(*args, **kwargs)
    return triplets[0] - singlets[0]


def gap_formula(t, U):
    return (np.sqrt(U**2 + 16 * t**2) - U) / 2


def ionic_weight(t, U):
    return (1 - U / np.sqrt(U**2 + 16 * t**2)) / 2


# Action of H on explicitly constructed singlets
vacuum = np.eye(16)[:, 0]
cov = (cd[0] @ cd[3] - cd[1] @ cd[2]) @ vacuum / np.sqrt(2)
ion_even = (cd[0] @ cd[1] + cd[2] @ cd[3]) @ vacuum / np.sqrt(2)
ion_odd = (cd[0] @ cd[1] - cd[2] @ cd[3]) @ vacuum / np.sqrt(2)

for t_test, u_test in [(1, 0), (0.4, 0.3), (0.7, 4), (1.3, 2), (0.2, 9)]:
    h_test = hamiltonian(t_test, u_test)
    assert np.allclose(h_test @ cov, -2 * t_test * ion_even)
    assert np.allclose(h_test @ ion_even,
                       -2 * t_test * cov + u_test * ion_even)
    assert np.allclose(h_test @ ion_odd, u_test * ion_odd)
    sing, trip = levels(t_test, u_test)
    assert np.allclose(trip, 0, atol=1e-12)
    assert abs(trip[0] - sing[0] - gap_formula(t_test, u_test)) < 1e-11
    values, vectors = np.linalg.eigh(restrict(h_test, two))
    ground = vectors[:, 0]
    measured = ground @ restrict(double, two) @ ground
    assert abs(measured - ionic_weight(t_test, u_test)) < 1e-11
    step = 1e-4
    slope = (levels(t_test, u_test + step)[0][0]
             - levels(t_test, u_test - step)[0][0]) / (2 * step)
    assert abs(slope - measured) < 1e-7
assert abs(gap_diag(1.0, 0.0) - 2) < 1e-12

# Strong repulsion: leading term, next coefficient and exact excess
for ratio in (10.0, 20.0, 40.0):
    exact = gap_diag(1.0, ratio)
    leading = 4 / ratio
    coefficient = (leading - exact) * ratio**3
    assert 0 < 16 - coefficient < 128 / ratio**2 + 1e-7
    assert abs((leading - exact) / exact - exact / ratio) < 1e-11

# Rough model values for a vanadium pair in insulating VO2
t, U, distance = 0.7, 4.0, 2.6
J = gap_diag(t, U)
J_strong = 4 * t**2 / U

# Virtual hopping through doubly occupied states gives spin exchange
covalent = [k for k in two if double[k, k] < 0.5]
ionic = [k for k in two if double[k, k] > 0.5]
transfer = -t * hop[np.ix_(ionic, covalent)]
effective = -transfer.T @ transfer / U
spin_model = J_strong * (restrict(spin_dot, covalent) - np.eye(4) / 4)
assert np.allclose(effective, spin_model, atol=1e-12)

# Intersite repulsion and direct exchange
V, K = 0.5, 0.02
J_V, J_K = gap_diag(t, U, V=V), gap_diag(t, U, K=K)
assert abs(J_V - gap_formula(t, U - V)) < 1e-11
assert abs(J_K - (gap_formula(t, U) - 2 * K)) < 1e-11

# Electric field along the pair
field = 1.0  # MV/cm
volt_per_angstrom = 1e6 / 1e-2 * constants.angstrom
bias = field * volt_per_angstrom * distance
field_shift = gap_diag(t, U, bias=bias) - J
resonant_field = U / (distance * volt_per_angstrom)
J_resonant = gap_diag(t, U, bias=U)
shift_ratio = ((gap_diag(t, U, bias=0.2) - J)
               / (gap_diag(t, U, bias=0.1) - J))
assert abs(shift_ratio - 4) < 0.05  # quartic correction is small


# Open chains of pairs: nearest-neighbour hops need no fermion sign
def spin_sector(bonds, particles):
    sites = len(bonds) + 1
    states = list(combinations(range(sites), particles))
    index = {state: k for k, state in enumerate(states)}
    kinetic = np.zeros((len(states), len(states)))
    occupation = np.zeros((len(states), sites))
    for k, state in enumerate(states):
        occupation[k, list(state)] = 1
        for site, amplitude in enumerate(bonds):
            if (site in state) != (site + 1 in state):
                new = set(state) ^ {site, site + 1}
                kinetic[index[tuple(sorted(new))], k] -= amplitude
    return kinetic, occupation


def chain_energy(bonds, up, down):
    t_up, n_up = spin_sector(bonds, up)
    t_down, n_down = spin_sector(bonds, down)
    h = (sparse.kron(sparse.csr_matrix(t_up), sparse.eye(len(t_down)))
         + sparse.kron(sparse.eye(len(t_up)), sparse.csr_matrix(t_down))
         + sparse.diags(U * (n_up @ n_down.T).ravel())).tocsr()
    if h.shape[0] < 500:
        return np.linalg.eigvalsh(h.toarray())[0]
    return eigsh(h, k=1, which="SA", v0=np.ones(h.shape[0]),
                 return_eigenvectors=False, tol=1e-10)[0]


def chain_gap(pairs, t_between):
    bonds = ([t, t_between] * pairs)[:-1]
    return (chain_energy(bonds, pairs + 1, pairs - 1)
            - chain_energy(bonds, pairs, pairs))


t_between = 0.25
chain_gaps = [chain_gap(pairs, t_between) for pairs in range(1, 5)]
assert abs(chain_gaps[0] - J) < 1e-10
assert abs(chain_gap(2, 0.0) - J) < 1e-10


# Two orbitals a,b per site; order a1,b1,a2,b2; only a hops between sites
def two_orbital_levels(splitting, hund):
    h1 = np.diag([0.0, splitting, 0.0, splitting])
    h1[0, 2] = h1[2, 0] = -t
    h = np.kron(h1, np.eye(4)) + np.kron(np.eye(4), h1)
    for a, b in ((0, 1), (2, 3)):
        aa, bb, ab, ba = 5 * a, 5 * b, 4 * a + b, 4 * b + a
        h[aa, aa] += U
        h[bb, bb] += U
        h[ab, ab] += U - 2 * hund
        h[ba, ba] += U - 2 * hund
        for left, right in ((aa, bb), (ab, ba)):
            h[left, right] += hund
            h[right, left] += hund
    swap = np.zeros((16, 16))
    for i in range(4):
        for j in range(4):
            swap[4 * j + i, 4 * i + j] = 1
    result = {}
    for odd in (0, 1):
        states = [4 * i + j for i in range(4) for j in range(4)
                  if (i + j) % 2 == odd]
        values, vectors = np.linalg.eigh(restrict(swap, states))
        for name, sign in (("singlet", 1), ("triplet", -1)):
            basis = vectors[:, values * sign > 0]
            block = basis.T @ restrict(h, states) @ basis
            result[name, odd] = np.linalg.eigvalsh(block)[0]
    return result


def two_orbital_gap(result):
    return (min(result["triplet", 0], result["triplet", 1])
            - min(result["singlet", 0], result["singlet", 1]))


orbital_splitting, hund = 0.5, 0.7
orbital = two_orbital_levels(orbital_splitting, hund)
J_orbital = two_orbital_gap(orbital)
mixed_triplet = orbital["triplet", 1] - min(orbital["singlet", 0],
                                             orbital["singlet", 1])
# A remote second orbital must restore the one-orbital result
assert abs(two_orbital_gap(two_orbital_levels(1e5, hund)) - J) < 1e-5

# Thermal population of the isolated two-electron pair
temperature = 300.0
kT = constants.k * temperature / constants.e
singlets, triplets = levels(t, U)
boltz_s = np.exp(-(singlets - singlets[0]) / kT)
boltz_t = np.exp(-(triplets - singlets[0]) / kT)
triplet_population = boltz_t.sum() / (boltz_s.sum() + boltz_t.sum())

hartree = constants.physical_constants["Hartree energy in eV"][0]
print("ROUGH MODEL INPUTS: vanadium pair in insulating VO2")
print(f"hopping t = {t:.2f} eV")
print(f"on-site repulsion U = {U:.2f} eV")
print(f"pair spacing = {distance:.2f} angstrom")
print(f"U/t = {U/t:.3f} (no unit)")
print("MAIN RESULTS")
print(f"sqrt(U^2+16t^2) = {np.sqrt(U**2+16*t**2):.5f} eV")
print(f"lowest singlet energy = {singlets[0]:.5f} eV")
print(f"triplet energy = {abs(triplets[0]):.5f} eV")
print(f"splitting J by diagonalization = {J:.5f} eV")
print(f"splitting J by formula = {gap_formula(t, U):.5f} eV")
print(f"splitting J = {J/hartree:.6f} hartree")
print(f"strong-repulsion value 4t^2/U = {J_strong:.5f} eV")
print(f"strong-repulsion value = {J_strong/hartree:.6f} hartree")
print(f"excess of 4t^2/U over J = {100*(J_strong/J-1):.2f} percent")
print(f"J/U = {100*J/U:.2f} percent")
print(f"with next term = {J_strong-16*t**4/U**3:.5f} eV")
print(f"ionic weight = {100*ionic_weight(t, U):.2f} percent")
print("APPROACH TO STRONG REPULSION (no units except percent)")
for ratio in (2.0, 5.0, 10.0, 20.0, 40.0):
    exact = gap_diag(1.0, ratio)
    print(f"U/t={ratio:.0f}: J/t={exact:.5f}, 4t/U={4/ratio:.5f}, "
          f"excess={100*(4/ratio/exact-1):.2f} percent")
print("NEGLECTED EFFECTS, EACH TAKEN ALONE")
print(f"J at t={t-0.1:.1f} eV: {gap_diag(t-0.1, U):.4f} eV")
print(f"J at t={t+0.1:.1f} eV: {gap_diag(t+0.1, U):.4f} eV")
print(f"intersite repulsion V={V:.2f} eV: J={J_V:.4f} eV")
print(f"direct exchange K={K:.2f} eV: J={J_K:.4f} eV")
print(f"hopping between pairs = {t_between:.2f} eV")
for pairs, value in enumerate(chain_gaps, 1):
    print(f"spin gap, open chain of {pairs} pair(s) = {value:.4f} eV")
print(f"second-orbital energy = {orbital_splitting:.2f} eV")
print(f"Hund exchange = {hund:.2f} eV")
print(f"two-orbital singlet-triplet gap = {J_orbital:.4f} eV")
print(f"mixed-orbital triplet above ground = {mixed_triplet:.4f} eV")
print(f"electric field = {field:.2f} MV/cm")
print(f"site offset in this field = {bias:.4f} eV")
print(f"change of J in this field = {field_shift:.2e} eV")
print(f"field for site offset U = {resonant_field:.1f} MV/cm")
print(f"J at site offset U = {J_resonant:.4f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {kT:.5f} eV")
print(f"triplet population = {triplet_population:.2e} (no unit)")
print("no test failed")
```

Output:

```
ROUGH MODEL INPUTS: vanadium pair in insulating VO2
hopping t = 0.70 eV
on-site repulsion U = 4.00 eV
pair spacing = 2.60 angstrom
U/t = 5.714 (no unit)
MAIN RESULTS
sqrt(U^2+16t^2) = 4.88262 eV
lowest singlet energy = -0.44131 eV
triplet energy = 0.00000 eV
splitting J by diagonalization = 0.44131 eV
splitting J by formula = 0.44131 eV
splitting J = 0.016218 hartree
strong-repulsion value 4t^2/U = 0.49000 eV
strong-repulsion value = 0.018007 hartree
excess of 4t^2/U over J = 11.03 percent
J/U = 11.03 percent
with next term = 0.42997 eV
ionic weight = 9.04 percent
APPROACH TO STRONG REPULSION (no units except percent)
U/t=2: J/t=1.23607, 4t/U=2.00000, excess=61.80 percent
U/t=5: J/t=0.70156, 4t/U=0.80000, excess=14.03 percent
U/t=10: J/t=0.38516, 4t/U=0.40000, excess=3.85 percent
U/t=20: J/t=0.19804, 4t/U=0.20000, excess=0.99 percent
U/t=40: J/t=0.09975, 4t/U=0.10000, excess=0.25 percent
NEGLECTED EFFECTS, EACH TAKEN ALONE
J at t=0.6 eV: 0.3324 eV
J at t=0.8 eV: 0.5612 eV
intersite repulsion V=0.50 eV: J=0.4911 eV
direct exchange K=0.02 eV: J=0.4013 eV
hopping between pairs = 0.25 eV
spin gap, open chain of 1 pair(s) = 0.4413 eV
spin gap, open chain of 2 pair(s) = 0.4248 eV
spin gap, open chain of 3 pair(s) = 0.4178 eV
spin gap, open chain of 4 pair(s) = 0.4143 eV
second-orbital energy = 0.50 eV
Hund exchange = 0.70 eV
two-orbital singlet-triplet gap = 0.4496 eV
mixed-orbital triplet above ground = 0.7195 eV
electric field = 1.00 MV/cm
site offset in this field = 0.0260 eV
change of J in this field = 1.38e-05 eV
field for site offset U = 153.8 MV/cm
J at site offset U = 1.0456 eV
temperature = 300 K
thermal energy = 0.02585 eV
triplet population = 1.16e-07 (no unit)
no test failed
```
